\section*{The around-mean-field double-counting term and its vanishing at uniform occupation}

Consider a shell of $2l+1$ orbitals, $l\ge 1$, in which the repulsion depends on spin alone. Two electrons of opposite spin cost an energy $U$, whichever orbitals they occupy. Two electrons of equal spin must sit in different orbitals and cost $U-J$, the exchange energy $J$ being the gain from their antisymmetry. In a mean-field description with occupations $n_{m\sigma}$ between 0 and 1, the interaction energy is
\begin{equation}
E=U\sum_{m,m'}n_{m\uparrow}n_{m'\downarrow}
+\frac{U-J}{2}\sum_\sigma\sum_{m\neq m'}n_{m\sigma}n_{m'\sigma}.
\label{simple}
\end{equation}
The factor $\tfrac12$ is needed because the second sum meets each pair twice. With $N_\sigma=\sum_m n_{m\sigma}$, the first sum is $N_\uparrow N_\downarrow$. The second is the unrestricted double sum less its diagonal, $N_\sigma^2-\sum_m n_{m\sigma}^2$. If the electrons of each spin are spread evenly, $n_{m\sigma}=\bar n_\sigma=N_\sigma/(2l+1)$, then $\sum_m n_{m\sigma}^2=N_\sigma^2/(2l+1)$, and
\begin{equation}
E_{\rm AMF}=U N_\uparrow N_\downarrow
+(U-J)\frac{l}{2l+1}\left(N_\uparrow^2+N_\downarrow^2\right),
\label{amf}
\end{equation}
since $\tfrac12[1-1/(2l+1)]=l/(2l+1)$. For other occupations with the same $N_\sigma$, subtraction gives
\begin{equation}
E-E_{\rm AMF}=-\frac{U-J}{2}\sum_\sigma\Big(\sum_m n_{m\sigma}^2-\frac{N_\sigma^2}{2l+1}\Big)
=-\frac{U-J}{2}\sum_{m\sigma}(n_{m\sigma}-\bar n_\sigma)^2 .
\label{simplediff}
\end{equation}
The difference measures how unevenly the orbitals are filled, and it is zero when they are filled evenly.

This difference matters in density-functional theory with a Hubbard correction, where the total energy is
\begin{equation}
E_{\rm tot}=E_{\rm DFT}+\Delta E,\qquad \Delta E=E_{\rm int}-E_{\rm dc}.
\end{equation}
The explicit shell interaction $E_{\rm int}$ is added to a functional that already contains some of it, and $E_{\rm dc}$ removes the part counted twice. The around-mean-field choice is $E_{\rm dc}=E_{\rm AMF}$. It assumes that the functional already describes the interaction of a shell with uniform orbital occupation within each spin. This is a modelling assumption: an approximate functional has no separate shell energy with which $E_{\rm AMF}$ could be identified. What can be derived is the value of $E_{\rm int}$ at uniform occupation, and for a real Coulomb interaction this must be done without assuming that all pairs cost the same.

Let the shell have real angular functions $\phi_a$ and one common radial function. The multipole expansion of the Coulomb repulsion, integrated over the two radii, leaves
\begin{equation}
(ab|cd)=\sum_k F_k\iint \phi_a(\Omega)\phi_b(\Omega)\,P_k(\cos\gamma)\,
\phi_c(\Omega')\phi_d(\Omega')\,d\Omega\,d\Omega',
\end{equation}
where $\gamma$ is the angle between the directions $\Omega$ and $\Omega'$, and the $F_k$ are the Slater integrals, possibly reduced by screening that keeps the spherical symmetry. The density matrices are $n^\sigma_{ab}=\langle c^\dagger_{b\sigma}c_{a\sigma}\rangle$, with no mixing of the two spins, and $n=n^\uparrow+n^\downarrow$. The interaction operator is $\frac12\sum(ab|cd)\,c^\dagger_{a\sigma}c^\dagger_{c\sigma'}c_{d\sigma'}c_{b\sigma}$, summed over orbitals and spins. In a single determinant its expectation value factorizes into a direct and an exchange part:
\begin{equation}
E_{\rm int}[n]=\frac12\sum_{abcd}(ab|cd)\Big[n_{ba}n_{dc}-\sum_\sigma n^\sigma_{da}n^\sigma_{bc}\Big].
\label{hf}
\end{equation}
The occupations may be fractional, because the shell is only a part of the system that the determinant describes.

For diagonal density matrices the direct part contains $U_{mm'}=(mm|m'm')$ and the exchange part $J_{mm'}=(mm'|m'm)$. For $m=m'$ these are the same integral, so an electron's interaction with itself cancels between the two parts. What remains is
\begin{equation}
E_{\rm int}=\sum_{mm'}U_{mm'}n_{m\uparrow}n_{m'\downarrow}
+\frac12\sum_\sigma\sum_{m\ne m'}(U_{mm'}-J_{mm'})n_{m\sigma}n_{m'\sigma}.
\label{pairs}
\end{equation}
The opposite-spin term has no factor $\frac12$ because the two spin orders contribute equally. Now define $U$ and $J$ as averages over the pairs that occur:
\begin{equation}
U=\frac{1}{(2l+1)^2}\sum_{mm'}U_{mm'},\qquad
U-J=\frac{1}{2l(2l+1)}\sum_{m\neq m'}(U_{mm'}-J_{mm'}).
\label{averages}
\end{equation}
With $n_{m\sigma}=N_\sigma/(2l+1)$ the occupations leave the sums in (\ref{pairs}), and
\begin{align}
E_{\rm int}&=\frac{N_\uparrow N_\downarrow}{(2l+1)^2}\,(2l+1)^2U
+\frac12\sum_\sigma\frac{N_\sigma^2}{(2l+1)^2}\,2l(2l+1)(U-J)\nonumber\\
&=UN_\uparrow N_\downarrow+(U-J)\frac{l}{2l+1}\left(N_\uparrow^2+N_\downarrow^2\right).
\end{align}
This is (\ref{amf}) again, now for the full interaction. The energy correction therefore vanishes at uniform occupation. The two spins need not be equally filled.

The averages can be expressed through the Slater integrals. The addition theorem for spherical harmonics gives
\begin{equation}
\sum_m\phi_m(\Omega)\phi_m(\Omega')=\frac{2l+1}{4\pi}P_l(\cos\gamma).
\label{addition}
\end{equation}
At $\Omega=\Omega'$ the right side is the constant $(2l+1)/4\pi$. In $\sum U_{mm'}$ each electron contributes this constant, and the remaining integral of $P_k$ over both directions is $(4\pi)^2$ for $k=0$ and zero otherwise. Hence $\sum U_{mm'}=(2l+1)^2F_0$ and $U=F_0$. In $\sum J_{mm'}$ the sum (\ref{addition}) appears twice, so that
\begin{equation}
\sum_{mm'}J_{mm'}=(2l+1)^2\sum_kF_kc_k,\qquad
c_k=\frac12\int_{-1}^{1}P_l(x)^2P_k(x)\,dx,\qquad c_0=\frac1{2l+1}.
\end{equation}
The diagonal terms cancel in $\sum(U_{mm'}-J_{mm'})$, so the restriction $m\ne m'$ can be dropped there, and (\ref{averages}) becomes
\begin{equation}
2l(2l+1)(U-J)=(2l+1)^2F_0-(2l+1)F_0-(2l+1)^2\sum_{k>0}F_kc_k .
\end{equation}
The first two terms on the right add up to $2l(2l+1)U$. Therefore
\begin{equation}
J=\frac{2l+1}{2l}\sum_{k>0}F_kc_k,\qquad
\sum_{mm'}J_{mm'}=(2l+1)(U+2lJ).
\label{J}
\end{equation}
For a $d$ shell, $P_2^2=\frac15P_0+\frac27P_2+\frac{18}{35}P_4$. Since $\frac12\int P_k^2dx=1/(2k+1)$, this gives $c_2=c_4=\frac2{35}$ and $J=(F_2+F_4)/14$.

A vanishing energy does not by itself imply a vanishing potential, and it is the potential that acts on the orbitals. Define $v^\sigma$ by $\delta E_{\rm int}=\sum_\sigma{\rm Tr}(v^\sigma\delta n^\sigma)$. Each part of (\ref{hf}) is quadratic, and its two factors contribute equally because $(ab|cd)=(cd|ab)$. This cancels the $\frac12$:
\begin{equation}
v^\sigma_{ab}=\sum_{cd}(ab|cd)n_{dc}-\sum_{cd}(ac|db)n^\sigma_{cd}.
\label{v}
\end{equation}
At uniform occupation two sums are needed. In $\sum_c(ab|cc)$ the second electron has a spherical density, so only $k=0$ survives and the sum is $(2l+1)U\delta_{ab}$. In $\sum_c(ac|db)\delta_{cd}=\sum_c(ac|cb)$, equation (\ref{addition}) leaves $\phi_a(\Omega)$ and $\phi_b(\Omega')$ joined by a function of $\gamma$ alone. Expanded in Legendre polynomials, and each of these in spherical harmonics, that function connects harmonics of degree $l$ only through its degree-$l$ part, which is a multiple of $\delta_{ab}$. Setting $a=b$ and summing must reproduce $\sum J_{mm'}$, so by (\ref{J}) the multiple is $U+2lJ$. Hence $v^\sigma_{ab}=\bar v^\sigma\delta_{ab}$ with
\begin{align}
\bar v^\sigma&=(N_\uparrow+N_\downarrow)U-\frac{N_\sigma}{2l+1}(U+2lJ)\nonumber\\
&=UN_{-\sigma}+\frac{2l}{2l+1}(U-J)N_\sigma
=\frac{\partial E_{\rm AMF}}{\partial N_\sigma}.
\label{vbar}
\end{align}
The last expression is the potential that the double-counting term subtracts from every orbital of spin $\sigma$. The corrective potential is thus zero as well.

Both results are contained in one identity. Write $n^\sigma=\bar n_\sigma\mathbf 1+\delta^\sigma$ with ${\rm Tr}\,\delta^\sigma=0$. Because $E_{\rm int}$ is quadratic,
\begin{equation}
E_{\rm int}[n]=E_{\rm AMF}+\sum_\sigma\bar v^\sigma\,{\rm Tr}\,\delta^\sigma+E_{\rm int}[\delta],
\end{equation}
and the middle term is zero, so that
\begin{equation}
\Delta E=E_{\rm int}[\delta].
\label{deviation}
\end{equation}
The correction is the same Coulomb expression evaluated on the deviations from uniformity. It has no constant and no linear term in $\delta$, which is why energy and potential both vanish at $\delta=0$. Its second derivative does not vanish in general, so the correction can still change how the shell responds to a perturbation.

As an example take a model $d$ shell with $U=5$ eV, $J=0.8$ eV and $F_4/F_2=0.625$. Then $F_2=14J/1.625=6.892$ eV and $F_4=4.308$ eV. Let $N_\uparrow=4$ and $N_\downarrow=2$, so the uniform occupations are 0.8 and 0.4. Equation (\ref{amf}) gives
\begin{equation}
E_{\rm AMF}=5\times4\times2+4.2\times\tfrac25\times(16+4)=40.0+33.6=73.6\ {\rm eV}.
\end{equation}

Compare this with a determinant having the same $N_\sigma$, in which the spin-up electrons fill all orbitals except $x^2-y^2$ and the spin-down electrons fill $yz$ and $xz$. With the Coulomb integrals computed by numerical quadrature over the angles, (\ref{pairs}) gives $E_{\rm int}=69.90$ eV, and $\Delta E=69.90-73.60=-3.70$ eV. If every pair had its average cost, (\ref{simplediff}) would apply. The squared deviations are $4(0.2)^2+(0.8)^2=0.8$ for spin up and $2(0.6)^2+3(0.4)^2=1.2$ for spin down, so the result would be $-2.1\times2.0=-4.2$ eV. The remaining 0.50 eV arises because the pairs occupied here cost more in total than average pairs would. Halfway between the uniform shell and the determinant every deviation is halved, and the correction is a quarter as large, $-0.92$ eV.

The corrective potentials in the determinant follow from (\ref{v}) with $\delta$ in place of $n$. They are diagonal in these orbitals and have the values (in eV)
\begin{center}
\begin{tabular}{lrrrrr}
 & $xy$ & $yz$ & $z^2$ & $xz$ & $x^2-y^2$\\
up & $-2.17$ & $-0.11$ & $-0.33$ & $-0.11$ & $2.72$\\
down & $1.17$ & $-2.34$ & $3.01$ & $-2.34$ & $0.49$
\end{tabular}
\end{center}
In this determinant the filled orbitals are lowered and the empty ones raised, by amounts that depend on the orbital. Since $\Delta E$ is quadratic in $\delta$, it equals half the sum of potential times deviation. For spin up this sum is $0.2\times(-2.72)-0.8\times2.72=-2.72$ eV, where the first bracket is the total over the four filled orbitals. For spin down it is $0.6\times(-4.67)-0.4\times4.67=-4.67$ eV. Half of $-7.39$ eV is the $-3.70$ eV found above.

Integer occupation does not by itself produce a correction. With $N_\uparrow=5$ and $N_\downarrow=0$ every spin-up orbital is full and every spin-down orbital empty, so both spins are uniform. The interaction energy is $4.2\times\frac25\times25=42.0$ eV, equal to $E_{\rm AMF}$, and $\Delta E=0$. The unpolarized uniform shell with five electrons also has $\Delta E=0$. With the spin densities of each state held fixed, the energy difference between the two is therefore left entirely to the density functional.

A different reference state gives a different double-counting term. If the occupations in (\ref{simple}) are all 0 or 1, then $\sum_mn_{m\sigma}^2=N_\sigma$, and the energy becomes the fully localized limit,
\begin{equation}
E_{\rm FLL}=UN_\uparrow N_\downarrow+\frac{U-J}{2}\sum_\sigma N_\sigma(N_\sigma-1).
\end{equation}
Subtracting it from (\ref{amf}) leaves
\begin{equation}
E_{\rm AMF}-E_{\rm FLL}=\frac{U-J}{2}\sum_\sigma N_\sigma\Big(1-\frac{N_\sigma}{2l+1}\Big),
\end{equation}
which is $2.1\times(4\times0.2+2\times0.6)=4.2$ eV in the example. With this choice the uniform shell receives a correction of $+4.2$ eV, and the determinant one of only $69.90-69.40=0.50$ eV. Vanishing at uniform occupation is thus a property of the around-mean-field reference, not of Hubbard corrections as such.

The converse statement, that $\Delta E=0$ implies uniform occupation, needs a condition. The $F_0$ part of (\ref{deviation}) follows from $(ab|cd)=F_0\delta_{ab}\delta_{cd}$. Its direct term contains $({\rm Tr}\,\delta)^2=0$, and its exchange term gives
\begin{equation}
\Delta E_{F_0}=-\frac{F_0}{2}\sum_\sigma{\rm Tr}\,(\delta^\sigma)^2 ,
\end{equation}
which is negative for any deviation. The higher multipoles add two kinds of term. One is a direct energy for an aspherical charge distribution. Writing $P_k(\cos\gamma)$ with the addition theorem turns it into $F_k$ times a sum of squared multipole moments, so for $F_k>0$ it is never negative and opposes $\Delta E_{F_0}$. The other is their own exchange energy. To find the sign of the total, write $\Delta E=\frac12\lambda\sum_\sigma{\rm Tr}(\delta^\sigma)^2$ for each eigenvector of the quadratic form. Numerical diagonalization over all deviations traceless in each spin gives $\lambda$ between $-5.57$ and $-0.99$ eV for the example. The $F_0$ part alone contributes $-5$ eV to every $\lambda$ and the direct terms cannot lower it, so the value $-5.57$ eV shows the exchange terms of $F_2$ and $F_4$ at work. All $\lambda$ are negative, so here $\Delta E$ vanishes only at uniform occupation.

The highest value, $\lambda=-0.99$ eV, belongs to a quadrupolar deviation that is the same for both spins. An instance is the set of occupations $0.80,\,0.35,\,0.20,\,0.35,\,0.80$ in the orbital order of the table, whose deviations from 0.5 have squares summing to 0.315 per spin. Its correction is $\frac12\times(-0.991)\times0.63=-0.31$ eV. Changing $U=F_0$ at fixed $F_2$ and $F_4$ shifts every $\lambda$ by the opposite amount, so the highest one reaches zero at $U=5-0.99=4.01$ eV. At $U=3$ eV it is $+1.01$ eV, and the same occupations give $\Delta E=+0.32$ eV: the direct quadrupole repulsion now outweighs the exchange term. Other deviations still lower the energy there, since the lowest $\lambda$ is $-5.57+2=-3.57$ eV. A continuous path from one kind of deviation to the other, avoiding $\delta=0$, must cross $\Delta E=0$ at a non-uniform occupation. Uniform occupation within each spin is therefore sufficient for the correction to vanish, and it is also necessary when the quadratic form is definite.
